# The Burstein-Moss shift of doped zinc oxide from band filling

## Problem

A zinc oxide film grown by atomic layer deposition is doped until its conduction band holds $n=1\times10^{20}\ \mathrm{cm^{-3}}$ free electrons. By how much does the onset of direct optical absorption rise above the gap of the undoped film?

Take one conduction band and one valence band, both isotropic and parabolic, with their extrema at wave vector $\mathbf k=0$. Each state holds two electrons, one per spin. In units of the free-electron mass $m_0$, the electron mass is $m_e=0.28$ and the hole mass is $m_h=0.70$, so that

$$
\frac1{m_r}=\frac1{0.28}+\frac1{0.70}=\frac1{0.20}.
$$

The reduced mass is thus $m_r=0.20$. Set the temperature to zero, and neglect nonparabolicity and gap renormalisation, which is the change of the gap caused by the added electrons. The undoped gap is $E_g=3.3$ eV. The masses and the gap are rough values for zinc oxide.

## A tempting solution

The added electrons fill the conduction band from its bottom up to the Fermi energy $E_F$, measured from the band bottom. By the Pauli principle, light cannot lift an electron into a filled state. It must reach at least $E_F$ above the band bottom, so the absorption edge seems to rise by $E_F$.

To find $E_F$, count the states. In a periodic cube of side $L$, each component of $\mathbf k$ is a multiple of $2\pi/L$, so one state occupies the volume $(2\pi/L)^3$ in $k$-space. The filled states form a sphere of radius $k_F$. With two electrons per state,

$$
nL^3=2\,\frac{4\pi k_F^3/3}{(2\pi/L)^3}=\frac{L^3k_F^3}{3\pi^2},
\qquad k_F=(3\pi^2n)^{1/3}.
$$

Since $1\ \mathrm{cm^3}=10^{21}\ \mathrm{nm^3}$, the density is $n=0.100\ \mathrm{nm^{-3}}$. Then $3\pi^2n=2.9609\ \mathrm{nm^{-3}}$, which gives $k_F=1.4360\ \mathrm{nm^{-1}}$ and $k_F^2=2.0620\ \mathrm{nm^{-2}}$. With $\hbar^2/(2m_0)=0.03810\ \mathrm{eV\,nm^2}$,

$$
E_F=\frac{0.03810\times2.0620}{0.28}\ \mathrm{eV}=0.281\ \mathrm{eV}.
$$

The proposed answer is 0.281 eV.

## Where it fails

The count and the Fermi energy are right. The fault lies in the starting point of the transition. A photon energy of $E_g+E_F$ would take an electron from the top of the valence band, at $k=0$, to a conduction state at $k=k_F$. The electron would have to gain the crystal momentum $\hbar k_F$, and the photon cannot supply it.

Light with a vacuum wavelength near 336 nm has a wave number of $2\pi/336=0.019\ \mathrm{nm^{-1}}$. A refractive index of roughly 2 raises this to about $0.04\ \mathrm{nm^{-1}}$, still below 3% of $k_F$. A direct transition is therefore nearly vertical: the electron keeps its $\mathbf k$. To arrive at $k_F$ it must start at $k_F$, where the valence band lies below its top. The photon must pay for that depth as well. Keeping the photon's small wave number $q$ lets the electron start at $k_F-q$, which lowers the onset by about $\hbar^2k_Fq/(m_hm_0)\approx0.006$ eV; this is neglected below.

A phonon or an impurity can supply the missing momentum. Such assisted transitions can absorb light below the direct onset, but they are not what the problem asks for.

## The right solution

Measure energies from the top of the valence band. With $m_e$ and $m_h$ in units of $m_0$, the bands are

$$
E_c(k)=E_g+\frac{\hbar^2k^2}{2m_em_0},\qquad
E_v(k)=-\frac{\hbar^2k^2}{2m_hm_0}.
$$

The valence energy falls with $k$, hence its minus sign. A vertical transition needs the photon energy

$$
E_c(k)-E_v(k)=E_g+\frac{\hbar^2k^2}{2m_0}\left(\frac1{m_e}+\frac1{m_h}\right)
=E_g+\frac{\hbar^2k^2}{2m_rm_0}.
$$

Subtracting the negative valence energy turns the hole term positive, and the two inverse masses add up to $1/m_r$. Final states with $k<k_F$ are filled. The photon energy grows with $k$, so the cheapest allowed transition lies at $k_F$. Its excess over the gap is the Burstein-Moss shift:

$$
\Delta E=\frac{\hbar^2k_F^2}{2m_rm_0}=\frac{\hbar^2}{2m_rm_0}(3\pi^2n)^{2/3}.
$$

The two parts are

$$
\frac{0.03810\times2.0620}{0.28}\ \mathrm{eV}=0.2806\ \mathrm{eV},
\qquad
\frac{0.03810\times2.0620}{0.70}\ \mathrm{eV}=0.1122\ \mathrm{eV},
$$

and their sum is

$$
\boxed{\Delta E=0.393\ \mathrm{eV}\approx0.39\ \mathrm{eV}.}
$$

In this model the edge moves from 3.30 eV to 3.69 eV, or from 376 nm to 336 nm in vacuum wavelength. The tempting answer is too small by 0.112 eV, which is 29% of the correct shift.

The result can be checked without the formula. Take a periodic cube of side 150 nm, which holds 337,500 electrons at this density. Fill its discrete conduction states in order of energy, then search the empty ones for the smallest vertical transition energy. The search gives a shift of 0.3924 eV, against 0.3928 eV from the formula; boxes with sides from 100 to 170 nm scatter between 0.391 and 0.394 eV.

## What the formula says

**Role of the masses.** The ratio of the shift to the Fermi energy is

$$
\frac{\Delta E}{E_F}=\frac{m_e}{m_r}=1+\frac{m_e}{m_h}=1.4 .
$$

If the hole mass grows without limit, the valence band becomes flat, the ratio tends to 1, and the tempting answer becomes correct. For equal masses the shift is twice the Fermi energy.

The choice of mass also matters when a density is inferred from a shift. Solving the formula for $n$ gives $n\propto(m_r\Delta E)^{3/2}$. Putting $m_e$ in place of $m_r$ would overstate the density by the factor $1.4^{3/2}=1.66$ (1.17 for a hole mass of 2.5). This concerns band filling alone. A measured shift also contains the gap renormalisation estimated below; if that lowers the edge by 0.15 to 0.25 eV, inverting the formula understates the density by a factor of 2 to 5.

**Role of the density.** With fixed masses, $\Delta E\propto n^{2/3}$. At one eighth of the density the shift falls to one quarter, 0.0982 eV; the same search in the box gives 0.0983 eV. For a small relative change, $\delta(\Delta E)/\Delta E=\tfrac23\,\delta n/n$, so a 10% uncertainty in $n$ moves the shift by about 7%, or 0.03 eV.

The formula cannot be followed down to arbitrarily low density. It needs electrons that are free rather than bound to donors, and a Fermi energy well above $k_BT$.

## Are the electrons free?

A donor ion attracts an electron, but the other electrons screen it. Write the Coulomb energy of two elementary charges in the crystal as $e'^2/r$, with $e'^2=e^2/(4\pi\varepsilon_0\varepsilon_r)$. A rough static permittivity $\varepsilon_r=8.5$ gives $e'^2=0.1694\ \mathrm{eV\,nm}$.

Let $U(r)$ be the potential energy of an electron near the ion. If $U$ varies slowly and is small compared with $E_F$, it lowers the local density by $(dn/dE_F)U$; a negative $U$ thus raises the density. Poisson's equation then gives, away from the ion,

$$
\nabla^2U=\kappa^2U,\qquad \kappa^2=4\pi e'^2\frac{dn}{dE_F}.
$$

The solution that decays at large distance and joins the ion's Coulomb attraction at small distance is $U=-e'^2e^{-\kappa r}/r$. Since $n\propto E_F^{3/2}$, the derivative is $dn/dE_F=3n/(2E_F)$, and

$$
\kappa^2=4\pi\times0.1694\times\frac{3\times0.100}{2\times0.2806}\ \mathrm{nm^{-2}}=1.138\ \mathrm{nm^{-2}},
\qquad \kappa=1.067\ \mathrm{nm^{-1}}.
$$

The unscreened donor has the Bohr radius $a_D=\hbar^2/(m_em_0e'^2)=1.606$ nm. For a state without angular momentum, write the wave function as $u(r)/r$ and measure $r$ in units of $a_D$. At zero energy the Schrödinger equation reads

$$
u''=-\frac{2e^{-sr}}{r}\,u,\qquad s=\kappa a_D .
$$

A bound state exists if the attraction bends $u$, which starts from zero at the origin, far enough to bring it back to zero at a finite distance. Numerical integration shows that this stops at $s=1.191$. Here $s=1.714$, so this potential binds no electron, and treating the carriers as free is consistent. The static permittivity is the right one for a fixed ion; since $s\propto\varepsilon_r^{1/2}$, a weak bound state would appear only for $\varepsilon_r$ below about 4. The assumption of slow variation is crude, because $\kappa/k_F=0.74$ is not small, and close to the ion $|U|$ exceeds $E_F$. The screening length is therefore an estimate.

## How large are the neglected effects?

Each effect below is evaluated separately, at fixed $n$. The changes should not simply be added, since they influence one another.

### Gap renormalisation

Screening also lowers the energy needed to create an electron-hole pair. Around a fixed charge, the added carriers change the Coulomb energy from $e'^2/r$ to $e'^2e^{-\kappa r}/r$. At the charge itself the change is

$$
\lim_{r\to0}\frac{e'^2(e^{-\kappa r}-1)}r=-e'^2\kappa .
$$

The energy gained is half of this, because the screening cloud grows in proportion to the charge that produces it. The electron and the hole each gain $e'^2\kappa/2$, so the pair energy falls by

$$
e'^2\kappa=0.1694\times1.067\ \mathrm{eV}=0.181\ \mathrm{eV}.
$$

In addition, the excited electron has an exchange energy with the filled conduction states of the same spin. With the screened interaction, this lowers its energy at $k_F$ by

$$
X=\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}\,\frac{4\pi e'^2}{|\mathbf k-\mathbf k'|^2+\kappa^2},\qquad |\mathbf k|=k_F .
$$

Use $\mathbf q=\mathbf k'-\mathbf k$ as the variable. Seen from a point on its surface, the Fermi sphere is the region $q<2k_F\cos\theta$, where $\theta$ is the angle from the direction to the centre. At given $q$, $\cos\theta$ runs from $q/(2k_F)$ to 1, and the angular integral is $2\pi[1-q/(2k_F)]$. Hence

$$
X=\frac{e'^2}{\pi}\int_0^{2k_F}\frac{q^2}{q^2+\kappa^2}\left(1-\frac q{2k_F}\right)dq .
$$

Writing $q^2/(q^2+\kappa^2)=1-\kappa^2/(q^2+\kappa^2)$ gives the two integrals

$$
\int_0^{2k_F}\frac{q^2\,dq}{q^2+\kappa^2}=2k_F-\kappa\arctan\frac{2k_F}\kappa,
$$

$$
\int_0^{2k_F}\frac{q^3\,dq}{q^2+\kappa^2}=2k_F^2-\frac{\kappa^2}2\ln\left(1+\frac{4k_F^2}{\kappa^2}\right).
$$

Dividing the second by $2k_F$ and subtracting it from the first yields

$$
X=\frac{e'^2k_F}{\pi}\left[1-\frac\kappa{k_F}\arctan\frac{2k_F}{\kappa}
+\frac{\kappa^2}{4k_F^2}\ln\left(1+\frac{4k_F^2}{\kappa^2}\right)\right].
$$

The prefactor is 0.0774 eV and the bracket is $1-0.903+0.291=0.388$, so $X=0.030$ eV.

Together the two terms lower the transition energy by 0.211 eV, or 54% of the band-filling shift. Subtracting them leaves 0.18 eV. This is an estimate of size rather than a corrected prediction. It treats the moving electron and hole as fixed charges with static Thomas-Fermi screening, which overstates the lowering: dynamic screening in the random-phase approximation, with the same masses and permittivity, gives about 0.15 eV. It also depends strongly on the permittivity, since $e'^2\kappa\propto\varepsilon_r^{-3/2}$. The Fermi energy lies well above the optical phonon energy of roughly 0.07 eV, so the lattice cannot fully follow the electrons. With the rough high-frequency value $\varepsilon_r=3.7$ in place of 8.5, the formulas above give 0.68 eV and dynamic screening about 0.40 eV. That last value is not measured from the undoped gap, which already contains a polaron lowering of about 0.2 eV. Letting the lattice respond dynamically through one phonon at 0.07 eV, gives a net lowering relative to the undoped gap of about 0.25 eV with the hole at $k=0$ and about 0.27 eV with the hole at $k_F$. This treats 0.28 as the mass before phonon dressing. If 0.28 is instead the dressed mass, the undressed one is about 0.23, the Fermi energy becomes about 0.34 eV, and the edge lies about 0.06 eV higher. Scattering by the dopant ions and the attraction between the excited electron and the hole are omitted, though neither is negligible. In second order the screened ions broaden the electron level at $k_F$ by about 0.07 eV and the hole level by about 0.2 eV, each taken separately, and blur the electron's wave vector by about $0.1\ \mathrm{nm^{-1}}$, more than the photon's wave number. In the undoped film the attraction binds an exciton, about 0.04 eV below the gap in a hydrogenic estimate with $m_r=0.20$ and $\varepsilon_r=8.5$. The estimate does show that 0.39 eV should not be read as the expected displacement of a measured edge.

### Nonparabolicity

The conduction band of zinc oxide rises less steeply than the parabola that fits its bottom. A simple model couples the conduction level at energy 0 to a valence level at $-E_g$ with a strength $c$ proportional to $k$. The energies satisfy

$$
E(E+E_g)=c^2 .
$$

At small $k$ the upper root is $E\approx c^2/E_g$, which must equal the parabolic energy. Since both $c^2$ and the parabolic energy grow as $k^2$, this fixes $c^2=E_gE_F$ at $k_F$. The upper root there is

$$
E=\frac{E_g}2\left(\sqrt{1+\frac{4E_F}{E_g}}-1\right)=0.260\ \mathrm{eV}.
$$

The conduction part falls by 0.02 eV, about 5% of the shift. The value of $k_F$ does not change, because it follows from counting states. The valence band is kept parabolic here, and other bands are ignored. The model is rough: it ascribes the whole electron mass to the coupling, and keeping the free-electron kinetic energy as well halves the drop to about 0.01 eV. Near $k=0$ its lower root curves with the electron mass, so the coupled level is not the hole band of mass 0.70.

### Temperature

At 300 K, $k_BT=0.02585$ eV and $E_F/k_BT=10.9$, so the electron gas is strongly degenerate. The chemical potential $\mu$ follows from keeping $n$ fixed. For a density of states proportional to $\sqrt E$, the leading low-temperature expansion gives

$$
\frac23E_F^{3/2}=\frac23\mu^{3/2}+\frac{\pi^2(k_BT)^2}{12\sqrt\mu}.
$$

The last term is small, so $\mu$ may be replaced by $E_F$ in it. Setting $\mu=E_F+\delta$ and keeping first order in $\delta$ gives $0=\sqrt{E_F}\,\delta+\pi^2(k_BT)^2/(12\sqrt{E_F})$, and therefore

$$
\mu\approx E_F-\frac{\pi^2(k_BT)^2}{12E_F}=0.2786\ \mathrm{eV}.
$$

At the wave vector where the occupation is one half, the conduction energy is $\mu$ and the excess photon energy is $1.4\mu$. The shift defined by this point falls by 0.003 eV.

The smearing is much larger. The Fermi function drops from 0.9 to 0.1 between $\mu-k_BT\ln9$ and $\mu+k_BT\ln9$. In photon energy this interval has the width

$$
2\ln9\times0.02585\times1.4\ \mathrm{eV}=0.159\ \mathrm{eV}.
$$

The sharp onset becomes a gradual rise, and the shift read from a spectrum depends on how the edge is defined. At one eighth of the density $E_F/k_BT$ would be 2.7, and the zero-temperature formula would be a poor guide at 300 K.

### Anisotropic holes

Suppose the hole mass along the crystal's c axis is 2.5, a rough value, while the in-plane hole mass stays at 0.70 and the electron remains isotropic. The Fermi surface is still a sphere, but the hole part now depends on direction. It is smallest along the heavy axis, where the shift is

$$
0.2806\ \mathrm{eV}+\frac{0.03810\times2.0620}{2.5}\ \mathrm{eV}=0.312\ \mathrm{eV}.
$$

The search in the 150 nm box gives 0.313 eV; boxes with sides from 100 to 170 nm give 0.312 to 0.318 eV, because few discrete states lie near the axis. The lowest onset is thus 0.08 eV below the isotropic result, and transitions from different parts of the Fermi surface begin between 0.312 and 0.393 eV above the gap. How strongly each direction absorbs depends on polarisation and on selection rules, which are not treated here. This spread belongs to the one-band model. Zinc oxide has three closely spaced valence bands, and at $k_F$ they have separated into heavy and light branches. With rough published band parameters the uppermost branch has an effective mass of about 2 to 3 in every direction, so band filling alone puts the lowest onset near 0.31 to 0.32 eV in the plane as well as along the axis.

## Reading the result for a real film

A carrier density of $10^{20}\ \mathrm{cm^{-3}}$ is in the regime of zinc oxide doped, for example with aluminium, for use as a transparent electrode. The density in the formula is that of free electrons, which can be smaller than the density of dopant atoms. Among the effects sized here, the fixed gap is the assumption that costs most: relaxing it lowers the result by roughly 0.15 to 0.3 eV relative to the undoped gap, depending on how the screening and the lattice response are treated. Room-temperature smearing spreads the edge over a comparable range, while hole anisotropy and nonparabolicity matter less. The value 0.39 eV is the contribution of band filling alone, for a reduced mass of 0.20. For the heavy uppermost valence band of real zinc oxide at $k_F$ the reduced mass is closer to 0.25, and band filling gives about 0.31 to 0.32 eV. The numerical output lists the main values used above.

## Table of computed values

```
electron density: 1.0e+20 cm^-3
electron density: 0.100 nm^-3
electron mass: 0.28 free-electron masses
hole mass: 0.70 free-electron masses
reduced mass: 0.200 free-electron masses
hbar^2/(2 m0): 0.03810 eV nm^2
3 pi^2 n: 2.9609 nm^-3
Fermi wave number: 1.4360 nm^-1
Fermi wave number squared: 2.0620 nm^-2
electron part (Fermi energy): 0.2806 eV
hole part: 0.1122 eV
Burstein-Moss shift: 0.3928 eV
shift from filled box states: 0.3924 eV
shift at n/8, formula: 0.0982 eV
shift at n/8, box states: 0.0983 eV
undoped gap (rough): 3.30 eV
undoped edge wavelength: 375.7 nm
edge with band filling only: 3.693 eV
its wavelength: 335.7 nm
temperature: 300 K
thermal energy kT: 0.02585 eV
Fermi energy / kT: 10.85 (no unit)
static relative permittivity (rough): 8.5 (no unit)
screened Coulomb constant e'^2: 0.1694 eV nm
Thomas-Fermi kappa: 1.0668 nm^-1
donor Bohr radius: 1.606 nm
kappa times donor radius: 1.714 (no unit)
largest such product with binding: 1.191 (no unit)
pair lowering by screening: 0.181 eV
screened exchange lowering at k_F: 0.030 eV
total gap renormalisation estimate: 0.211 eV
renormalisation / shift: 0.54 (no unit)
shift minus renormalisation: 0.182 eV
nonparabolic conduction energy at k_F: 0.2601 eV
change from nonparabolicity: -0.0205 eV
chemical potential at temperature: 0.2786 eV
change of shift from temperature: -0.0028 eV
thermal 10-90 percent edge width: 0.159 eV
c-axis hole mass (rough): 2.5 free-electron masses
shift for k along c axis: 0.3120 eV
same from filled box states: 0.3129 eV
change from hole anisotropy: -0.0808 eV
```
